# Conservative finite volumes for dopant redistribution at a growing silicon oxide: test program

```python
"""Dopant redistribution across a growing oxide: conservative finite volumes.

Result under test: with sealed outer boundaries the dose in oxide + silicon is
constant, and the scheme converges to the exact moving-boundary solution.
X: oxide thickness; alpha: silicon thickness consumed per oxide thickness;
m: equilibrium ratio C_silicon/C_oxide at the interface; dox, dsi: diffusivities.
Oxide position starts at the outer surface and is fixed to the oxide.
Silicon position is fixed to the lattice; the interface lies at alpha*X.
Flux is positive from oxide towards silicon. One oxide cell is added per step.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import erf, erfc, erfcx, ndtr


def bernoulli(p):
    p = np.asarray(p, dtype=float)
    small = np.abs(p) < 1e-6
    safe = np.where(small, 1.0, p)
    return np.where(small, 1 - p / 2 + p * p / 12,
                    safe / np.expm1(np.minimum(safe, 700.0)))


def total_dose(cox, csi, h, length, alpha):
    width = (length - alpha * h * len(cox)) / len(csi)
    return h * cox.sum() + width * csi.sum()


def march(cox, csi, times, h, length, alpha, m, dox, dsi,
          growing=True, open_top=False, variant="correct"):
    """Advance the profiles; 'variant' selects deliberately faulty schemes."""
    cox, csi = cox.copy(), csi.copy()
    ns = len(csi)
    info = dict(lost=0.0, swept=0.0, transferred=0.0, surface=csi[0])
    for dt in np.diff(times):
        width_old = (length - alpha * h * len(cox)) / ns
        vol_old_ox = np.full(len(cox), h)
        if growing:
            cox = np.append(cox, 0.0)
            vol_old_ox = np.append(vol_old_ox, 0.0)
        n = len(cox)
        width = (length - alpha * h * n) / ns
        speed = h / dt if growing else 0.0
        old = np.concatenate([vol_old_ox, np.full(ns, width_old)])
        new = np.concatenate([np.full(n, h), np.full(ns, width)])
        c = np.concatenate([cox, csi])

        # Flux through face i is left[i]*c[i] - right[i]*c[i+1].
        left = np.full(n + ns - 1, dox / h)
        right = left.copy()
        face_speed = (1 - np.arange(1, ns) / ns) * alpha * speed
        p = -face_speed * width / dsi
        left[n:] = dsi / width * bernoulli(-p)
        right[n:] = dsi / width * bernoulli(p)
        ox_speed = alpha * speed if variant == "one speed" else speed
        p_ox = -ox_speed * h / (2 * dox)
        p_si = -alpha * speed * width / (2 * dsi)
        a = 2 * dox / h * float(bernoulli(-p_ox))
        b = 2 * dox / h * float(bernoulli(p_ox))
        cs = 2 * dsi / width * float(bernoulli(-p_si))
        ds = 2 * dsi / width * float(bernoulli(p_si))
        resistance = m / b + 1 / cs
        left[n - 1] = m * a / b / resistance
        right[n - 1] = ds / cs / resistance

        storage, memory = new.copy(), old.copy()
        if variant == "advective":
            storage[n:] = 2 * new[n:] - old[n:]
            memory[n:] = new[n:]
        diagonal = storage / dt
        diagonal[:-1] += left
        diagonal[1:] += right
        if open_top:
            diagonal[0] += 2 * dox / h
        bands = np.zeros((3, n + ns))
        bands[0, 1:] = -right
        bands[1] = diagonal
        bands[2, :-1] = -left
        c = solve_banded((1, 1), bands, memory * c / dt)
        flux = left[n - 1] * c[n - 1] - right[n - 1] * c[n]
        surface = (flux + ds * c[n]) / cs
        info["surface"] = surface
        info["transferred"] -= flux * dt
        info["swept"] += alpha * speed * dt * surface
        if open_top:
            info["lost"] += dt * 2 * dox / h * c[0]
        cox, csi = c[:n], c[n:]
    return cox, csi, info


# Oxide and silicon volumes per silicon atom, from rough densities in g/cm3.
M_SI, M_OXIDE = 28.086, 60.084
RHO_SI, RHO_OXIDE = 2.33, 2.20
alpha = (M_SI / RHO_SI) / (M_OXIDE / RHO_OXIDE)

# Exact parabolic-growth solutions, dimensionless: X = sqrt(t), C_0 = 1.
DSI, LENGTH = 0.5, 14.0


def exact_profiles(m, dox, open_top):
    sigma = alpha / (2 * np.sqrt(DSI))
    omega = 1 / (2 * np.sqrt(dox))
    edge = erf(omega) if open_top else 1.0
    ox_flux = np.sqrt(dox / np.pi) * np.exp(-omega**2) if open_top else 0.0
    matrix = [[m * edge, -erfc(sigma)],
              [-ox_flux - edge / 2 + alpha * m * edge / 2,
               -np.sqrt(DSI / np.pi) * np.exp(-sigma**2)]]
    e, g = np.linalg.solve(matrix, [1.0, 0.0])

    def oxide(y, t):
        if open_top:
            return e * erf(y / (2 * np.sqrt(dox * t)))
        return e + 0 * y

    def silicon(x, t):
        return 1 + g * erfc(x / (2 * np.sqrt(DSI * t)))
    return oxide, silicon, e


def compare(n, m=0.3, dox=0.1, open_top=False, variant="correct"):
    """Grow X from 1 to 2 and return error, dose defect, info, escaped dose."""
    oxide, silicon, e = exact_profiles(m, dox, open_top)
    h, ns = 1 / n, 7 * n
    times = (1 + np.arange(n + 1) / n)**2

    def centres(x_ox):
        k = int(round(x_ox * n))
        start = alpha * x_ox
        return ((np.arange(k) + 0.5) * h,
                start + (np.arange(ns) + 0.5) * (LENGTH - start) / ns)
    y, x = centres(1.0)
    cox, csi = oxide(y, 1.0), silicon(x, 1.0)
    before = total_dose(cox, csi, h, LENGTH, alpha)
    cox, csi, info = march(cox, csi, times, h, LENGTH, alpha, m, dox, DSI,
                           open_top=open_top, variant=variant)
    y, x = centres(2.0)
    error = max(np.abs(cox - oxide(y, 4.0)).max(),
                np.abs(csi - silicon(x, 4.0)).max())
    after = total_dose(cox, csi, h, LENGTH, alpha)
    defect = (after + info["lost"] - before) / before
    escaped = 2 * e * np.sqrt(dox / np.pi) if open_top else 0.0
    return error, defect, info, escaped


# The exact solutions must satisfy the dose budget by direct quadrature.
for is_open in (False, True):
    oxide, silicon, e = exact_profiles(0.3, 0.1, is_open)
    doses = []
    for t in (1.0, 4.0):
        thickness = np.sqrt(t)
        doses.append(quad(oxide, 0, thickness, args=(t,))[0]
                     + quad(silicon, alpha * thickness, LENGTH, args=(t,),
                            epsabs=1e-11, limit=200)[0])
    escaped = 2 * e * np.sqrt(0.1 / np.pi) if is_open else 0.0
    # Finite silicon length leaves an exponentially small tail flux.
    assert abs(doses[1] - doses[0] + escaped) < 1e-5

print(f"alpha, silicon used per oxide thickness = {alpha:.4f}")
print(f"volume expansion 1/alpha = {1/alpha:.3f}")
print("Exact test: X=sqrt(t) from 1 to 2, C0=1, D_si=0.5, D_ox=0.1, m=0.3")
for is_open, name in ((False, "sealed"), (True, "open")):
    results = [compare(n, open_top=is_open) for n in (40, 80, 160)]
    errors = [r[0] for r in results]
    assert errors[-1] < 0.01
    # First-order convergence; the range allows higher-order contributions.
    assert all(1.5 < errors[i] / errors[i + 1] < 2.8 for i in (0, 1))
    assert max(abs(r[1]) for r in results) < 1e-11
    print(f"{name}: max error, 40/80/160 steps = "
          + " / ".join(f"{v:.5f}" for v in errors) + " C0")
    if is_open:
        lost, expected = results[-1][2]["lost"], results[-1][3]
        assert abs(lost / expected - 1) < 0.02
        print(f"open: escaped dose, scheme / exact = {lost:.5f} / {expected:.5f}")

# Closed interface formula against the marching scheme, across neutrality.
sigma = alpha / (2 * np.sqrt(DSI))
for m in (0.3, 1.0, 1 / alpha, 10.0):
    formula = 1 / (1 + (1 / m - alpha) * 0.5 * np.sqrt(np.pi / DSI)
                   * erfcx(sigma))
    value = compare(160, m=m)[2]["surface"]
    assert abs(value / formula - 1) < 0.015
    if m < 0.99 / alpha:
        assert value < 0.99
    if m > 1.01 / alpha:
        assert value > 1.01
    print(f"m={m:.3f}: C_si*/C0, scheme / formula = {value:.4f} / {formula:.4f}")

# A neutral uniform state must survive the moving mesh and swelling.
cox, csi, _ = march(np.full(20, alpha), np.ones(100),
                    (1 + np.arange(21) / 20)**2, 1 / 20, 6.0,
                    alpha, 1 / alpha, 0.1, DSI)
neutral_error = max(np.abs(cox - alpha).max(), np.abs(csi - 1).max())
assert neutral_error < 1e-11
print(f"neutral uniform state: max change = {neutral_error:.1e} C0")

# After growth stops, a sealed stack must reach segregation equilibrium.
cox, csi = np.linspace(0, 1, 20), np.linspace(2, 0, 60)
stored = total_dose(cox, csi, 0.05, 3.0, alpha)
cox, csi, _ = march(cox, csi, np.linspace(0, 4000, 81), 0.05, 3.0,
                    alpha, 0.3, 0.1, DSI, growing=False)
equilibrium = stored / (1 + 0.3 * (3.0 - alpha))
assert np.allclose(cox, equilibrium, rtol=1e-8)
assert np.allclose(csi, 0.3 * equilibrium, rtol=1e-8)

# Positivity with a spike and cell Peclet numbers above two.
spike = np.zeros(60)
spike[5] = 1.0
cox, csi, _ = march(np.zeros(20), spike, (1 + np.arange(21) / 20)**2,
                    0.05, 6.0, alpha, 0.3, 1e-6, 1e-4)
assert min(cox.min(), csi.min()) > -1e-14

# Faulty schemes: one loses dose, the other conserves it but is wrong.
drifts = [compare(n, variant="advective")[1] for n in (80, 160)]
assert abs(drifts[1]) > 1e-7
assert 1.6 < drifts[0] / drifts[1] < 2.5
good = compare(160, dox=1e-6)
bad_coarse = compare(80, dox=1e-6, variant="one speed")
bad = compare(160, dox=1e-6, variant="one speed")
assert good[0] < 0.02
assert abs(bad[1]) < 1e-11
assert min(bad_coarse[0], bad[0]) > 0.1
print(f"advective form: relative dose drift, 80/160 steps = "
      f"{drifts[0]:.2e} / {drifts[1]:.2e}")
print(f"immobile oxide: max error, correct / one-speed = "
      f"{good[0]:.4f} / {bad[0]:.4f} C0")
print(f"one-speed relative dose defect = {bad[1]:.1e}")

# Boron example: lengths in nm, times in h, concentrations in cm^-3.
TEMPERATURE = 1273.15
GROWTH_A, GROWTH_B = 165.0, 12000.0
X_START, X_END, SI_LENGTH = 25.0, 125.0, 2500.0
DSI_CM, DOX_CM, SEGREGATION = 1.5e-14, 3e-18, 0.3
DOSE, CENTRE, SPREAD = 1e13, 100.0, 40.0
TO_NM2_H = 1e14 * 3600


def boron_run(x_end=X_END, h=0.25, ns=1000, m=SEGREGATION, d_factor=1.0,
              volume_ratio=alpha, open_top=False, variant="correct"):
    n0 = int(round(X_START / h))
    thickness = X_START + h * np.arange(int(round((x_end - X_START) / h)) + 1)
    times = (thickness**2 + GROWTH_A * thickness) / GROWTH_B
    times -= times[0]
    si_width = (SI_LENGTH - volume_ratio * X_START) / ns
    ox_faces = h * np.arange(n0 + 1)
    si_faces = X_START + si_width * np.arange(ns + 1)
    cox = np.diff(ndtr((ox_faces - CENTRE) / SPREAD)) / h
    csi = np.diff(ndtr((si_faces - CENTRE) / SPREAD)) / si_width
    scale = DOSE / (1e-7 * (h * cox.sum() + si_width * csi.sum()))
    cox, csi = cox * scale, csi * scale
    initial_ox = 1e-7 * h * cox.sum()
    initial_peak = csi.max()
    cox, csi, info = march(cox, csi, times, h, SI_LENGTH, volume_ratio, m,
                           DOX_CM * TO_NM2_H, DSI_CM * d_factor * TO_NM2_H,
                           open_top=open_top, variant=variant)
    width = (SI_LENGTH - volume_ratio * x_end) / ns
    q_ox, q_si = 1e-7 * h * cox.sum(), 1e-7 * width * csi.sum()
    return dict(time=times[-1], ox=q_ox, si=q_si, initial_ox=initial_ox,
                initial_peak=initial_peak, c_ox=cox[-1], c_si=csi[0],
                peak=csi.max(), depth=(np.argmax(csi) + 0.5) * width,
                bottom=csi[-1], lost=1e-7 * info["lost"],
                swept=1e-7 * info["swept"],
                transferred=1e-7 * info["transferred"])


base = boron_run()
coarse = boron_run(h=0.5, ns=500)
assert abs(base["ox"] + base["si"] - DOSE) / DOSE < 1e-11
assert abs(coarse["si"] / base["si"] - 1) < 0.01
assert base["bottom"] < 1e-6 * base["peak"]
swept_fraction = base["swept"] / base["transferred"]
assert abs(swept_fraction / (alpha * SEGREGATION) - 1) < 0.03

print(f"Boron example: T={TEMPERATURE-273.15:.0f} C, dry oxygen, rough inputs")
print(f"growth A={GROWTH_A:.0f} nm, B={GROWTH_B:.0f} nm2/h; "
      f"X={X_START:.0f} to {X_END:.0f} nm")
print(f"D_si={DSI_CM:.1e}, D_ox={DOX_CM:.1e} cm2/s; m={SEGREGATION}")
print(f"dose={DOSE:.1e} cm^-2; Gaussian centre={CENTRE:.0f}, "
      f"spread={SPREAD:.0f} nm")
print(f"silicon domain={SI_LENGTH:.0f} nm; oxide cell=0.25 nm; silicon cells=1000")
print(f"oxidation time={base['time']:.3f} h; silicon newly consumed="
      f"{alpha*(X_END-X_START):.2f} nm")
print(f"initial dose: oxide={base['initial_ox']:.4e}, "
      f"silicon={DOSE-base['initial_ox']:.4e} cm^-2")
print(f"initial silicon peak={base['initial_peak']:.3e} cm^-3")
print("X nm | time h | oxide, silicon dose cm^-2 | first Si cell cm^-3")
for end in (50.0, 75.0, 100.0, 125.0):
    r = boron_run(x_end=end)
    print(f"{end:.0f} | {r['time']:.3f} | {r['ox']:.4e}, {r['si']:.4e} | "
          f"{r['c_si']:.3e}")
print(f"final relative dose defect={(base['ox']+base['si'])/DOSE-1:.1e}")
print(f"final last oxide cell={base['c_ox']:.3e} cm^-3; "
      f"cell ratio Si/oxide={base['c_si']/base['c_ox']:.4f}")
print(f"final silicon peak={base['peak']:.3e} cm^-3 at "
      f"{base['depth']:.1f} nm below interface")
print(f"dose transferred to oxide={base['transferred']:.4e} cm^-2")
print(f"fraction by silicon consumption={swept_fraction:.4f}; "
      f"alpha*m={alpha*SEGREGATION:.4f}")
print(f"silicon dose with half as many cells and steps={coarse['si']:.4e} cm^-2")
wrong = boron_run(variant="one speed")
print(f"silicon dose from one-speed scheme={wrong['si']:.4e} cm^-2")

# Size neglected effects and uncertain inputs for this same example.
print("Sensitivity: final silicon dose in cm^-2")
for factor in (2.0, 3.0):
    r = boron_run(d_factor=factor)
    print(f"oxidation-enhanced D_si x {factor:.0f}: {r['si']:.4e}")
for m in (0.1, 1.0):
    print(f"m={m:.1f}: {boron_run(m=m)['si']:.4e}")
dense_alpha = alpha * 2.27 / RHO_OXIDE
dense = boron_run(volume_ratio=dense_alpha)
print(f"oxide density 2.27 instead of {RHO_OXIDE:.2f} g/cm3: {dense['si']:.4e}")
opened = boron_run(open_top=True)
assert abs(opened["ox"] + opened["si"] + opened["lost"] - DOSE) < 1e-10 * DOSE
print(f"open outer surface: escaped dose={opened['lost']:.2e} cm^-2")

# Intrinsic density from rough effective masses and a rough hot band gap.
thermal = const.k * TEMPERATURE
gap = 1.17 - 4.73e-4 * TEMPERATURE**2 / (TEMPERATURE + 636)
states = 2 * (2 * np.pi * const.m_e * thermal / const.h**2)**1.5 * 1e-6
ni = states * (1.1 * 1.0)**0.75 * np.exp(-gap * const.e / (2 * thermal))
ratio = base["initial_peak"] / ni
hole_ratio = ratio / 2 + np.sqrt(1 + ratio**2 / 4)
enhancement = hole_ratio * (1 + ratio / np.sqrt(ratio**2 + 4))
print(f"intrinsic density={ni:.2e} cm^-3; initial peak/n_i={ratio:.3f}")
print(f"largest Fermi-level and field factor on D_si={enhancement:.3f}")
stress, young, poisson = 0.3, 70.0, 0.17
print(f"film stress {stress} GPa: elastic normal strain="
      f"{100*2*poisson*stress/young:.3f} %")
print("checks complete")
```

Printed output:

```
alpha, silicon used per oxide thickness = 0.4414
volume expansion 1/alpha = 2.266
Exact test: X=sqrt(t) from 1 to 2, C0=1, D_si=0.5, D_ox=0.1, m=0.3
sealed: max error, 40/80/160 steps = 0.00136 / 0.00068 / 0.00034 C0
open: max error, 40/80/160 steps = 0.00144 / 0.00072 / 0.00036 C0
open: escaped dose, scheme / exact = 0.32734 / 0.32771
m=0.300: C_si*/C0, scheme / formula = 0.2752 / 0.2753
m=1.000: C_si*/C0, scheme / formula = 0.6628 / 0.6629
m=2.266: C_si*/C0, scheme / formula = 1.0000 / 1.0000
m=10.000: C_si*/C0, scheme / formula = 1.4511 / 1.4509
neutral uniform state: max change = 6.0e-15 C0
advective form: relative dose drift, 80/160 steps = -1.47e-05 / -7.38e-06
immobile oxide: max error, correct / one-speed = 0.0010 / 0.4335 C0
one-speed relative dose defect = 1.5e-15
Boron example: T=1000 C, dry oxygen, rough inputs
growth A=165 nm, B=12000 nm2/h; X=25 to 125 nm
D_si=1.5e-14, D_ox=3.0e-18 cm2/s; m=0.3
dose=1.0e+13 cm^-2; Gaussian centre=100, spread=40 nm
silicon domain=2500 nm; oxide cell=0.25 nm; silicon cells=1000
oxidation time=2.625 h; silicon newly consumed=44.14 nm
initial dose: oxide=2.4338e+11, silicon=9.7566e+12 cm^-2
initial silicon peak=1.003e+18 cm^-3
X nm | time h | oxide, silicon dose cm^-2 | first Si cell cm^-3
50 | 0.500 | 2.5614e+12, 7.4386e+12 | 2.516e+17
75 | 1.104 | 4.1764e+12, 5.8236e+12 | 1.570e+17
100 | 1.813 | 5.2238e+12, 4.7762e+12 | 1.057e+17
125 | 2.625 | 5.9550e+12, 4.0450e+12 | 7.605e+16
final relative dose defect=-8.2e-15
final last oxide cell=2.489e+17 cm^-3; cell ratio Si/oxide=0.3055
final silicon peak=1.448e+17 cm^-3 at 118.6 nm below interface
dose transferred to oxide=5.7116e+12 cm^-2
fraction by silicon consumption=0.1324; alpha*m=0.1324
silicon dose with half as many cells and steps=4.0491e+12 cm^-2
silicon dose from one-speed scheme=5.1873e+12 cm^-2
Sensitivity: final silicon dose in cm^-2
oxidation-enhanced D_si x 2: 3.9806e+12
oxidation-enhanced D_si x 3: 4.0709e+12
m=0.1: 3.1452e+12
m=1.0: 6.0886e+12
oxide density 2.27 instead of 2.20 g/cm3: 4.0193e+12
open outer surface: escaped dose=9.20e+09 cm^-2
intrinsic density=7.10e+18 cm^-3; initial peak/n_i=0.141
largest Fermi-level and field factor on D_si=1.149
film stress 0.3 GPa: elastic normal strain=0.146 %
checks complete
```
